# Expected Roughness Variance about the Mean Edge of a Finite Line: test program

```python
"""Expected roughness variance of a line edge about its own mean position.

Result under test: an edge deviation x(y) with covariance
sigma^2 exp(-|u|/xi), seen on a segment of length L, has
  E[s^2] = sigma^2 (1 - D),
  D = 2 xi/L - 2 (xi/L)^2 (1 - exp(-L/xi)),
where s^2 is the mean square deviation from the segment mean.
sigma: true rms roughness, xi: correlation length, L: segment length.
For L >> xi the fractional deficit D tends to 2 xi/L.
All lengths are in nm.
"""
import numpy as np
from scipy.integrate import quad, simpson
from scipy.linalg import toeplitz
from scipy.signal import lfilter
from scipy.special import erfc


def deficit(length, xi):
    a = xi / length
    return 2 * a + 2 * a**2 * np.expm1(-1 / a)


def deficit_by_double_integral(length, correlation):
    """Variance of the segment mean over sigma^2, from the double integral."""
    def inner(y):
        left = quad(lambda z: correlation(y - z), 0, y, epsabs=1e-11)[0]
        right = quad(lambda z: correlation(z - y), y, length,
                     epsabs=1e-11)[0]
        return left + right
    return quad(inner, 0, length, epsabs=1e-8, limit=200)[0] / length**2


def projector(count, degree):
    """Matrix that removes a least-squares polynomial of given degree."""
    t = np.linspace(-1, 1, count)
    q, _ = np.linalg.qr(np.vander(t, degree + 1))
    return np.eye(count) - q @ q.T


sigma, xi, length, pitch = 1.2, 20.0, 400.0, 1.0
noise_rms, beam_rms = 0.5, 1.0
count = int(round(length / pitch))
a = xi / length
D = deficit(length, xi)
leading = 2 * a

# Closed form against the double integral, for short and long segments
for test_length in (10.0, 50.0, 400.0):
    direct = deficit_by_double_integral(test_length,
                                        lambda u: np.exp(-u / xi))
    assert abs(direct - deficit(test_length, xi)) < 1e-7

# Short-segment limit and long-segment error bound, from the integral
short = 0.01 * xi
short_left = 1 - deficit_by_double_integral(short, lambda u: np.exp(-u / xi))
assert abs(short_left / (short / (3 * xi)) - 1) < 0.01
direct = deficit_by_double_integral(length, lambda u: np.exp(-u / xi))
assert 0 < leading - direct < 2 * a**2 + 1e-7

# Spectral road: low-frequency band removed with the mean
g = np.linspace(0, 400, 400001)          # frequency times segment length
density = 2 * a / (1 + (2 * np.pi * g * a)**2)
spectral = 2 * simpson(density * np.sinc(g)**2, x=g)
assert abs(spectral - D) < 1e-6
band_share = 2 / np.pi * np.arctan(np.pi * a)
band_numeric = 2 * quad(lambda v: 2*a / (1 + (2*np.pi*v*a)**2), 0, 0.5)[0]
assert abs(band_share - band_numeric) < 1e-10

# Gaussian correlation has a different leading coefficient
D_gauss = deficit_by_double_integral(length, lambda u: np.exp(-(u / xi)**2))
assert abs(D_gauss - (np.sqrt(np.pi) * a - a**2)) < 1e-7

# Sampled edge: explicit projection of the covariance matrix
lags = pitch * np.arange(count)
cov = sigma**2 * toeplitz(np.exp(-lags / xi))
P0, P1 = projector(count, 0), projector(count, 1)
mean_s2 = np.trace(P0 @ cov @ P0) / count
D_matrix = 1 - mean_s2 / sigma**2
r = np.exp(-pitch / xi)
D_sampled = ((1 + r) / (count * (1 - r))
             - 2 * r * (1 - r**count) / (count * (1 - r))**2)
assert abs(D_matrix - D_sampled) < 1e-10

# Extra loss when a fitted tilt is removed as well
D_tilt_matrix = 1 - np.trace(P1 @ cov @ P1) / count / sigma**2
extra_tilt = 2 * a - 6 * a**2 + 24 * a**4
# tolerance covers the finite pitch of the matrix calculation
assert abs((D_tilt_matrix - D_matrix) - extra_tilt) < 3e-4

# Beam averaging along the edge, Gaussian weight of rms width beam_rms
b = beam_rms / xi


def blurred(u):
    return 0.5 * np.exp(b**2) * (
        np.exp(-u / xi) * erfc(b - u / (2 * beam_rms))
        + np.exp(u / xi) * erfc(b + u / (2 * beam_rms)))


for u in (0.0, 1.5, 15.0):
    f = np.linspace(0, 1.5, 150001)
    filtered = (2 * xi / (1 + (2 * np.pi * f * xi)**2)
                * np.exp(-(2 * np.pi * f * beam_rms)**2))
    value = 2 * simpson(filtered * np.cos(2 * np.pi * f * u), x=f)
    assert abs(value - blurred(u)) < 1e-7
cov_blur = sigma**2 * toeplitz(blurred(lags))
s2_blur = np.trace(P0 @ cov_blur @ P0) / count
blur_loss = (mean_s2 - s2_blur) / sigma**2
noise_gain = noise_rms**2 * (1 - 1 / count) / sigma**2

# Scatter of s^2 for a Gaussian process, and its long-segment law
PC = P0 @ cov
std_s2 = np.sqrt(2 * np.sum(PC * PC.T)) / count
long_count, long_pitch = 2000, 2.0
long_cov = toeplitz(np.exp(-long_pitch * np.arange(long_count) / xi))
long_PC = long_cov - long_cov.mean(axis=0)
long_var = 2 * np.sum(long_PC * long_PC.T) / long_count**2
long_law = 2 * xi / (long_count * long_pitch)
# tolerance covers corrections of a few times xi/L
assert abs(long_var / long_law - 1) < 0.04
edges_needed = (std_s2 / (sigma**2 * D))**2

# Simulated edges without beam averaging, first noise-free, then with noise
rng = np.random.default_rng(12345)
edges = 20000
drive = rng.standard_normal((edges, count)) * sigma
drive[:, 1:] *= np.sqrt(1 - r**2)
x = lfilter([1.0], [1.0, -r], drive, axis=1)
s2 = x.var(axis=1)
sim_mean = s2.mean()
sim_error = s2.std() / np.sqrt(edges)
assert abs(sim_mean - sigma**2 * (1 - D)) < 5 * sim_error
assert sim_error < 0.05 * sigma**2 * D    # the test resolves the deficit
wander_sim = x.mean(axis=1).std()
wander = sigma * np.sqrt(D)
assert abs(wander_sim / wander - 1) < 0.03
assert abs(s2.std() / std_s2 - 1) < 0.05
mean_rms = np.sqrt(s2).mean()
x += noise_rms * rng.standard_normal(x.shape)
s2_noisy = x.var(axis=1)
expected_noisy = mean_s2 + noise_gain * sigma**2
assert abs(s2_noisy.mean() - expected_noisy) < (
    5 * s2_noisy.std() / np.sqrt(edges))

s2_exact = sigma**2 * (1 - D)
print(f"True rms roughness sigma: {sigma:.2f} nm")
print(f"True variance sigma^2: {sigma**2:.4f} nm^2")
print(f"Correlation length xi: {xi:.1f} nm")
print(f"Segment length L: {length:.1f} nm")
print(f"Sampling pitch: {pitch:.1f} nm, points: {count}")
print(f"Ratio xi/L: {a:.4f}")
print(f"Leading deficit 2 xi/L: {leading:.5f}")
print(f"Exact deficit D: {D:.5f}")
print(f"Deficit by double integral: {direct:.5f}")
print(f"Deficit by spectral integral: {spectral:.5f}")
print(f"Variance share in |f| < 1/(2L): {band_share:.5f}")
print(f"Expected measured variance: {s2_exact:.4f} nm^2")
print(f"Square root of expected variance: {np.sqrt(s2_exact):.4f} nm")
print(f"Rms wander of segment mean: {wander:.4f} nm")
print(f"Sigma recovered with leading term only: "
      f"{np.sqrt(s2_exact / (1 - leading)):.4f} nm")
print("Segment length (nm), exact D, 2 xi/L, root of E[s^2] (nm):")
for seg in (20.0, 50.0, 100.0, 200.0, 400.0, 1000.0, 2000.0):
    d = deficit(seg, xi)
    print(f"  {seg:6.0f}  {d:.5f}  {2 * xi / seg:.5f}  "
          f"{sigma * np.sqrt(1 - d):.4f}")
print(f"Simulated edges: {edges}")
print(f"Simulated mean variance: {sim_mean:.4f} nm^2")
print(f"Standard error of that mean: {sim_error:.4f} nm^2")
print(f"Simulated wander of segment mean: {wander_sim:.4f} nm")
print(f"Simulated mean of single-edge rms: {mean_rms:.4f} nm")
print("Neglected effects, as fractions of sigma^2:")
print(f"  Edge noise {noise_rms:.1f} nm rms adds: {noise_gain:.5f}")
print(f"  Beam averaging {beam_rms:.1f} nm rms removes: {blur_loss:.5f}")
print(f"  Sampling changes deficit by: {D_sampled - D:.2e}")
print(f"  Tilt removal, extra deficit (formula): {extra_tilt:.5f}")
print(f"  Total deficit with tilt removed (matrix): {D_tilt_matrix:.5f}")
print(f"  Deficit for Gaussian correlation, same xi: {D_gauss:.5f}")
print(f"  Scatter of s^2 from one edge (std): {std_s2 / sigma**2:.4f}")
print(f"Edges for standard error equal to deficit: {edges_needed:.1f}")
print(f"Long-segment scatter test, Var(s^2)/sigma^4: {long_var:.5f}")
print(f"Long-segment law 2 xi/L for that test: {long_law:.5f}")
print("checks complete")
```

Output:

```
True rms roughness sigma: 1.20 nm
True variance sigma^2: 1.4400 nm^2
Correlation length xi: 20.0 nm
Segment length L: 400.0 nm
Sampling pitch: 1.0 nm, points: 400
Ratio xi/L: 0.0500
Leading deficit 2 xi/L: 0.10000
Exact deficit D: 0.09500
Deficit by double integral: 0.09500
Deficit by spectral integral: 0.09500
Variance share in |f| < 1/(2L): 0.09919
Expected measured variance: 1.3032 nm^2
Square root of expected variance: 1.1416 nm
Rms wander of segment mean: 0.3699 nm
Sigma recovered with leading term only: 1.2033 nm
Segment length (nm), exact D, 2 xi/L, root of E[s^2] (nm):
      20  0.73576  2.00000  0.6169
      50  0.50627  0.80000  0.8432
     100  0.32054  0.40000  0.9892
     200  0.18000  0.20000  1.0866
     400  0.09500  0.10000  1.1416
    1000  0.03920  0.04000  1.1762
    2000  0.01980  0.02000  1.1881
Simulated edges: 20000
Simulated mean variance: 1.3100 nm^2
Standard error of that mean: 0.0029 nm^2
Simulated wander of segment mean: 0.3713 nm
Simulated mean of single-edge rms: 1.1312 nm
Neglected effects, as fractions of sigma^2:
  Edge noise 0.5 nm rms adds: 0.17318
  Beam averaging 1.0 nm rms removes: 0.05398
  Sampling changes deficit by: 2.19e-05
  Tilt removal, extra deficit (formula): 0.08515
  Total deficit with tilt removed (matrix): 0.18020
  Deficit for Gaussian correlation, same xi: 0.08612
  Scatter of s^2 from one edge (std): 0.2813
Edges for standard error equal to deficit: 8.8
Long-segment scatter test, Var(s^2)/sigma^4: 0.00981
Long-segment law 2 xi/L for that test: 0.01000
checks complete
```
